\section*{Mean Snapshot Valence Maximum Versus the Maximum of the Averaged Hamiltonian, part 2}

The thermal valence edge of an oxide with moving ions enters the hole barrier between silicon and a gate oxide. It can be found by averaging the valence maxima of many lattice snapshots, or by averaging the Hamiltonian matrix first and reading one maximum from the result. Snapshot $s$ has weight $p_s$ and a Hermitian matrix $H_s$ in orthonormal valence orbitals, labelled alike in every snapshot. Electron energies count upward, and $\lambda$ denotes the largest eigenvalue, here the valence maximum. Angle brackets denote the snapshot average, $\bar H=\sum_sp_sH_s$ and $\delta H_s=H_s-\bar H$. The excess is $\Delta=\sum_sp_s\lambda(H_s)-\lambda(\bar H)$. The theorem is $\Delta\ge0$, and there is also an upper bound:
\begin{equation}
0\le\Delta\le\sum_sp_s\lambda(\delta H_s).
\label{eq:upper}
\end{equation}
With $c_0$ a top unit eigenvector of $\bar H$,
\begin{equation}
\Delta=\sum_sp_s\left[\lambda(H_s)-c_0^\dagger H_sc_0\right],
\label{eq:identity}
\end{equation}
where each bracket is nonnegative. The static edge is that of the lattice at its mean positions. If conduction orbitals remain in the matrix, the inequality can fail; it holds again if each snapshot is reduced to its valence block before averaging.

Let $\bar H$ have eigenvectors $|m\rangle$ with eigenvalues $E_m$ and a nondegenerate top level $E_0$, and write $\delta_{m0}=\langle m|\delta H_s|0\rangle$. For small fluctuations,
\begin{equation}
\Delta\simeq\sum_{m\ne0}\frac{\langle|\delta_{m0}|^2\rangle}{E_0-E_m}.
\label{eq:second}
\end{equation}
For a degenerate top, $P$ projects on the top space and $\mu$ is the largest eigenvalue of $P\delta H_sP$ within it. Then $\Delta\simeq\langle\mu\rangle$ to first order.

The closing numerical list also records four earlier checks: 100 sets of six random $5\times5$ matrices; two equally weighted matrices with top vectors $(\cos\frac{\theta}{2},\pm\sin\frac{\theta}{2})$ and excess $1-\cos\theta$; a degenerate pair with Gaussian matrix elements of standard deviation $\sigma$, for which $\langle\mu\rangle=\sigma\sqrt{\pi/2}$; and a counterexample with one valence and one conduction orbital, coupled with either sign at equal probability.

\subsection*{An oxide valence manifold}

The example has the ion arrangement of cubic HfO$_2$ and rough typical parameters. The cubic phase is a high-temperature one, and bulk HfO$_2$ is monoclinic at room temperature; the cubic lattice is used here only for its simplicity. Oxygen ions form a simple cubic lattice of spacing $d_0=0.255$ nm, and Hf ions occupy alternate cubes. A periodic cell of 64 O and 32 Hf ions carries three $p$ orbitals per oxygen, 192 in all. For neighbouring oxygens at distance $d$ with bond direction $\mathbf l$, the hopping matrix is
\begin{equation}
T_{ab}=e^{-(d-d_0)/\ell}\left[V_\pi\delta_{ab}+(V_\sigma-V_\pi)l_al_b\right],
\end{equation}
with $V_\sigma=0.60$ eV, $V_\pi=-0.10$ eV and $\ell=0.085$ nm. In the static lattice the $p_x$ band is
\begin{equation}
E_x(\mathbf k)=2V_\sigma\cos k_x+2V_\pi(\cos k_y+\cos k_z),
\end{equation}
where $k_a$ is the phase per spacing. Its maximum, at $(0,\pi,\pi)$, is $2(0.60)+4(0.10)=1.60$ eV. The $p_y$ and $p_z$ bands have equal maxima, so the top is threefold degenerate.

Each ion vibrates independently and isotropically about its site. A harmonic oscillator of quantum $\hbar\omega$ has mean thermal energy $\frac12\hbar\omega\coth(\hbar\omega/2k_BT)$. Half of this is the potential energy $\frac12M\omega^2u^2$, so for mass $M$
\begin{equation}
u^2=\frac{\hbar}{2M\omega}\coth\frac{\hbar\omega}{2k_BT}
\end{equation}
is the variance of one displacement component. With quanta of $0.050$ eV for O and $0.020$ eV for Hf, and masses of 16.0 and 178.5 atomic mass units, the rms values at 300 K are $u_{\rm O}=0.0059$ nm and $u_{\rm Hf}=0.0040$ nm. Zero-point motion is included.

Moving ions also shift the electron energy on each oxygen. Charges of $-2e$ and $+4e$, screened by the electronic permittivity 4.5, act from the nearest shells: six O at $d_0$ and four Hf at $0.2208$ nm. The site energy is kept to linear order. The ion's own displacement drops out because the unit vectors to each shell sum to zero. The next order averages to zero for isotropic motion because $1/r$ satisfies Laplace's equation away from $r=0$.

With $e^2/4\pi\epsilon_0=1.44$ eV\,nm, the energy change per displacement is $2(1.44/4.5)/0.255^2=9.8$ eV/nm for an O neighbour and $4(1.44/4.5)/0.2208^2=26$ eV/nm for an Hf neighbour. Independent contributions add in variance:
\begin{equation}
\varepsilon_{\rm rms}^2=6(9.8\,u_{\rm O})^2+4(26\,u_{\rm Hf})^2,
\qquad \varepsilon_{\rm rms}\approx0.25\ \text{eV},
\end{equation}
with $u$ in nm and energies in eV. The sampled matrices also give $0.25$ eV.

\subsection*{The two edges}

In 120 independent snapshots the mean valence maximum is $1.716$ eV. The averaged matrix of the same snapshots has its maximum at $1.598$ eV. Their difference is
\begin{equation}
\Delta=1.716-1.598=0.118\ \text{eV}=118\ \text{meV},
\end{equation}
with a standard error of about 4 meV. The smallest single-snapshot term is 39 meV, so each snapshot contributes with the required sign.

The averaged edge lies slightly below the static one, and the averaged hoppings show why. The relative displacement of two oxygens has variance $q^2=2u_{\rm O}^2=7.0\times10^{-5}$ nm$^2$ per component. For a bond along $x$, transverse motion lengthens the mean distance by $q^2/d_0$, while the curvature of the exponential adds $q^2/2\ell^2$. To order $q^2$ the exponential therefore averages to
\begin{equation}
1-\frac{q^2}{d_0\ell}+\frac{q^2}{2\ell^2}=1.0016 .
\end{equation}
The bond direction also tilts, with $\langle l_y^2\rangle=q^2/d_0^2=0.00107$ and $\langle l_x^2\rangle=1-2q^2/d_0^2$. The mean hoppings are then
\begin{align}
\bar V_\sigma&=0.6010-0.70(0.00215)=0.5995\ \text{eV},\\
\bar V_\pi&=-0.1002+0.70(0.00107)=-0.0994\ \text{eV}.
\end{align}
The edge is $2\bar V_\sigma+4|\bar V_\pi|=1.597$ eV. Direct quadrature over the displacements gives $1.5965$ eV. In this model the averaged matrix thus moves the edge down by about 4 meV from its static value, while the fluctuations raise the snapshot mean by some 30 times as much.

The sampled averaged matrix gives an edge about 1 meV above the quadrature value. A bias of this sign is expected. The sample mean $\bar H_N$ of $N$ snapshots is itself a random matrix with mean $\bar H$, so the theorem gives $\langle\lambda(\bar H_N)\rangle\ge\lambda(\bar H)$. The sampled excess is therefore, on average, no larger than the ensemble excess. Relative to the quadrature edge, the present excess is 120 meV. If snapshots are instead compared with an ensemble matrix obtained separately, sampling error can produce an apparent violation when $\Delta$ is small.

Equation \eqref{eq:second}, summed over states outside the threefold top, gives 91 meV in this sample, or 24\% below the sampled $\Delta$; evaluated without sampling noise from the displacement derivatives of the static matrix, it is 94 meV. Part of the difference may arise because the snapshot edge selects the highest of three nearly equal levels, while the estimate follows one. Higher orders also contribute, and the two effects were not separated. The upper bound is 674 meV. It is loose because $\lambda(\delta H_s)$ is at least as large as the largest diagonal element of $\delta H_s$, which a single site with an extreme potential can set.

\subsection*{Effects outside the model}

The following comparisons keep the hopping parameters fixed. Except for the conduction probe, each excess is measured from the quadrature edge, so the reference value is 120 meV.

\begin{itemize}
\item \emph{Conduction states.} One orbital per Hf, placed 6.0 eV above the static edge and coupled to each neighbouring O by 2.0 eV, changes the excess from 118 to 114 meV. Both values use sampled averaged matrices and the same ion motion. The repulsion is present but does not reverse the sign here. This single $s$-like orbital understates the effect. A real Hf ion has five $d$ orbitals, and placing these at the same level with $pd\sigma$ and $pd\pi$ couplings of $-2.0$ and $0.9$ eV lowers the excess to about 65--70 meV, still positive; couplings 50\% larger give about 50 meV. These values average the full matrices. If, for the couplings $-2.0$ and $0.9$ eV, each snapshot is first reduced to its valence block, using orthonormalized projections of the O $p$ orbitals on the valence states, the excess is about 90--105 meV. The upper values belong to a coupling that falls as $d^{-7/2}$ with the Hf--O distance $d$, the lower ones to the exponential law used for the hoppings.
\item \emph{Temperature.} At 400 K, with unchanged vibrational quanta, the excess is 156 meV, with a sampling error of about 5 meV.
\item \emph{Correlated motion.} Neighbours that move partly together have smaller relative displacements. Reducing all displacement variances by 30\% represents this roughly and gives 81 meV. The ratio to 120 meV is 0.68, close to the 0.70 of a quadratic law and well below the $\sqrt{0.70}=0.84$ of a linear one. Although the top is threefold degenerate, the part of $P\delta H_sP$ linear in the displacements vanishes for these three states, so $\langle\mu\rangle$ is itself quadratic in the amplitude and only about 1 meV in this cell. The excess grows with exponent 2.0 at small amplitude and about 2.2 at the amplitude used.
\item \emph{Cell size.} A cell of 216 O gives $125\pm6$ meV from 16 snapshots. These two small cells agree, but the excess is not converged with size: it is about 130, 155--180 and 190--210 meV, each sample uncertain by about 10 meV, for 512, 1728 and 4096 O. In the two largest cells the top state is typically localized on fewer than ten oxygen sites, and on up to some 30 in single snapshots, so it is a tail state and not the edge of extended states. The growth has no limit, because the top eigenvalue is at least the largest site energy and for Gaussian site energies this increases without bound as sites are added. That bound is not yet active at these sizes: for 4096 O the largest site energy is about 0.9 eV against an edge near 1.8 eV. The mean snapshot edge therefore refers to a stated cell size.
\item \emph{More distant ions.} Including the linear potential of all ions in the 64-O cell through nearest periodic images raises the rms site energy to 0.30 eV and the excess to 236 meV. This value depends on the summation and on the cell. An Ewald sum gives about 180--200 meV in the same cell, and about 280, 370 and 500 meV for 216, 512 and 1000 O, growing roughly in proportion to the cell length.
\end{itemize}

The nearest-image change from 120 to 236 meV, 116 meV, is nearly as large as the original result. The short-range value is therefore not an estimate of the full thermal shift. Frozen snapshots are also less reliable for long polar waves. They omit the vibrational quantum from the energy denominators, which is justified when the electronic spacing is much larger. In the 64-O cell the smallest spacing below the static top is $2|V_\pi|=0.20$ eV, against a quantum of $0.050$ eV, and restoring the quanta in the short-range second-order estimate changes it only from 91 to about 89 meV. In the 216-O cell it is $2|V_\pi|(1-\cos\frac{\pi}{3})=0.10$ eV, and it shrinks further in larger cells. A calculation that aims at the polar contribution should treat the vibrations dynamically.

\subsection*{Use in band alignment}

Let $E_v^{\rm Si}$ and $E_v^{\rm ox}$ be mean snapshot edges on a common energy scale. The hole barrier is $\phi_h=E_v^{\rm Si}-E_v^{\rm ox}$. If both are replaced by averaged-matrix edges, the barrier becomes $\phi_h^{\rm avg}$, and
\begin{equation}
\phi_h=\phi_h^{\rm avg}+\Delta_{\rm Si}-\Delta_{\rm ox}.
\label{eq:barrier}
\end{equation}
Each $\Delta$ is nonnegative, but their difference has no fixed sign. With the silicon edge held fixed, the oxide shift of the 64-O short-range model would lower the barrier by 0.12 eV, a figure that changes with cell size, bandwidth, ionic charges, distant ions and conduction states. In large cells the snapshot maximum belongs to a localized tail state, and \eqref{eq:barrier} then no longer gives the barrier to extended oxide states. The valence offset between silicon and HfO$_2$ is roughly 3 eV, so this would be a change of a few per cent. The silicon shift was not computed. Even in the small cells the top state is only partly extended: it typically covers about 20 of 64 or 35 of 216 oxygen sites, and in the 64-O cell the mean of the three highest levels shifts by about 100 meV against 120 meV for the highest.

The oxygen spacing and the 6 eV conduction distance are of the size found in HfO$_2$. The bare $p$ band, from $-1.6$ to $1.6$ eV, is narrower than the real valence band, which is roughly 6 eV wide. The $d$-orbital couplings of $-2.0$ and $0.9$ eV used above already widen the static valence band to 5.3 eV while leaving its top and the gap unchanged, so the reduction found there and the one from widening the band overlap and should not be compounded. Larger level spacings reduce \eqref{eq:second} if the fluctuations stay the same. Widening the model band to 6 eV lowers the 64-O excess from 120 meV to about 60 meV with unchanged fluctuations, and to about 70--75 meV if the hopping fluctuations are scaled with the hoppings. The excess comes almost entirely from the fluctuating site energies: without ionic charges it is only about 6 meV. It is therefore sensitive to the charges and the screening. The potential of a displaced ion is governed by Born effective charges, which in cubic HfO$_2$ are larger than the formal ones, roughly $+5.6e$ and $-2.8e$. With these the short-range 64-O excess is about 160 meV for a permittivity of 5.4 and about 220 meV for 4.5. A gate oxide may also be amorphous or polycrystalline, and such static disorder is absent here. At fixed cell size, including distant ions gives an upward change comparable with those from the ionic charges and from cutting out a block, described below: it moves the number from 120 meV to roughly 180--240 meV in the 64-O cell, depending on how the sum is taken, and further in larger cells.

In an interface cell, the largest eigenvalue of the whole valence matrix generally belongs to silicon. The oxide edge requires a block built from a fixed set of oxide orbitals, and the theorem then applies to that block. The block should lie far enough from the interface that its edge no longer depends on its position. Both edges still depend on the size and shape of the block, which must be stated, because cutting a block confines the states. In the present model a slab of four oxygen layers lowers the averaged-matrix edge by 0.04 eV, a slab of two layers by 0.10 eV, and a cube of 64 O cut from a larger cell by 0.30 eV, more than $\Delta$ itself; in that cube $\Delta$ rises to about 190 meV.

The number of snapshots follows from the scatter of the terms in \eqref{eq:identity}. Here the standard error of 3.5 meV for 120 snapshots implies a scatter of $3.5\sqrt{120}=38$ meV. An error of 1 meV would need about $3.5^2\times120\approx1500$ independent snapshots. Successive frames of a molecular-dynamics run are correlated and count for fewer. The numerical output lists the main example to more digits.

\section*{Numbers as computed}
\begin{verbatim}
Random sets: smallest excess = 0.6963 (dimensionless)
Tilted pair: angle theta = 0.40 rad
Tilted pair: excess = 0.07894 (dimensionless)
Degenerate pair: mean top / sigma = 1.2546
Counterexample: gap = 6.0 eV, coupling = 1.0 eV
Counterexample: mean edge minus averaged edge = -0.1623 eV
O-O spacing = 0.255 nm
Hf-O spacing = 0.2208 nm
Hopping sigma = 0.60 eV, pi = -0.10 eV
Hopping decay length = 0.085 nm
Electronic permittivity = 4.5
Ion charges: O = -2 e, Hf = 4 e
Masses: O = 16.0 u, Hf = 178.5 u
Quanta: O = 0.050 eV, Hf = 0.020 eV
Temperature = 300 K
Rms displacement per component: O = 0.00591 nm
Rms displacement per component: Hf = 0.00399 nm
Cell: 64 O, 32 Hf, 192 p orbitals
Snapshots = 120
Rms site energy, sampled = 0.2523 eV
Rms site energy, shell formula = 0.2531 eV
Static-geometry edge = 1.6000 eV
Averaged-matrix edge, sample = 1.5977 eV
Averaged-matrix edge, quadrature = 1.5965 eV
Mean snapshot edge = 1.7162 eV
Excess Delta = 118.4 meV
Excess Delta (converted) = 0.1184 eV
Standard error of Delta = 3.5 meV
Smallest single-snapshot term = 39.4 meV
Second-order estimate = 90.5 meV
Upper bound on Delta = 674.0 meV
Conduction probe: orbital 6.0 eV above edge
Conduction probe: coupling = 2.0 eV
Conduction probe: gap of averaged matrix = 6.00 eV
Conduction probe: excess = 113.5 meV
Hot case: temperature = 400 K
Hot case: excess = 156.0 meV
Correlated motion: relative variance cut = 0.30
Correlated motion: excess = 80.8 meV
All ions in cell: rms site energy = 0.3034 eV
All ions in cell: excess = 235.5 meV
Larger cell: 216 O, 16 snapshots
Larger cell: excess = 125.4 meV
Larger cell: standard error = 5.7 meV
\end{verbatim}
